Magnetic point groups and consistent k-mesh reduction for anisotropy calculations

Suppose the k mesh of a ferromagnet is reduced with the symmetry of the nonmagnetic crystal, and the same wedge of the Brillouin zone then serves for every direction of magnetization. In the polar tetragonal model treated below, on a 12 × 12 × 8 mesh, the wedge 0 ≤ kx ≤ ky, kz ≥ 0 gives a free-energy difference between magnetization along [100] and [001] of −1.91 meV per cell. The full mesh, with no symmetry used at all, gives −0.175 meV. The reduced result is wrong by a factor of eleven, although both directions used the same k points. The sixteen wedges of this shape give values between −2.05 and +2.16 meV, so even the sign depends on which wedge is kept.

A finer mesh is no remedy. The wedge sum converges to an average over one part of the zone, and the bands in the other parts are different. Nor do the errors of the two directions cancel. For [100] the wedge error is −1.782 meV. Subtracting the [001] error must turn −0.175 meV into −1.910 meV, so the latter is

−0.175 − 1.782 + 1.910 = −0.047 meV.

What is needed is the group that survives once the magnetization has a direction, together with its correct action on k.

**How a crystal operation moves the magnetization**

Let G0 be the point group of the nonmagnetic crystal and n a unit vector along the exchange field. The Hamiltonian is

H_n = p²/2m + V(r) + (ħ/4m²c²)(∇V × p)·σ + b(r) n·σ.

The scalar b(r) is assumed to have the full crystal symmetry. This is the situation of the magnetic force theorem, in which a fixed exchange field is turned rigidly. In a scalar-relativistic all-electron method the third term becomes ξ(r) L·S inside each atomic sphere, and the argument is unchanged.

A tempting rule keeps the operations R with Rn = n. It treats n as a polar vector, like a displacement. Spin, however, is an angular momentum. Inversion changes the signs of r and p and leaves r × p alone, and it acts on spin in the same way. Every improper operation is inversion times a proper rotation, so spin feels only the rotation

A_R = det(R) R.

With U_R the operator of R on orbitals and spin, and v any fixed vector,

U_R (v·σ) U_R⁻¹ = (A_R v)·σ.

The vector ∇V × p is a cross product of two polar vectors and is therefore axial too. Its scalar product with σ is unchanged when V has the symmetry R. The first two terms of H_n are invariant as well, so only the exchange term changes:

U_R H_n U_R⁻¹ = H_n', with n' = A_R n.

A mirror therefore keeps a magnetization perpendicular to its plane and reverses one lying in the plane, the opposite of what a displacement does.

To see what happens to k, define (T_a ψ)(r) = ψ(r + a) for a lattice vector a, and let ψ be a Bloch state with T_a ψ = e^(ik·a) ψ. Since T_a U_R = U_R T_(R⁻¹a),

T_a U_R ψ = e^(ik·R⁻¹a) U_R ψ = e^(i(Rk)·a) U_R ψ.

The rotated state has wave vector Rk. A fractional translation attached to R commutes with T_a and does not alter this, so the point parts suffice. For the Bloch Hamiltonians,

U_R H_n(k) U_R⁻¹ = H_n'(Rk), n' = A_R n. (1)

**Reversed magnetization and the sign of k**

Operations with A_R n = −n are not lost, because time reversal Θ can restore n. It reverses p and σ, so the spin–orbit term, which contains both, is even and the exchange term is odd. Θ is antiunitary and conjugates the Bloch factor:

T_a Θψ = Θ e^(ik·a) ψ = e^(−ik·a) Θψ.

Hence

Θ H_n(k) Θ⁻¹ = H_(−n)(−k). (2)

Apply (2) after (1). The direction becomes −A_R n and the wave vector −Rk. The product RΘ is a symmetry precisely when −A_R n = n. Both kinds of element are covered by one sign τ, with τ = +1 for unitary and τ = −1 for antiunitary elements:

M(n) = {(R, τ) : A_R n = τ n}, (3)

E_n(τRk) = E_n(k) for every (R, τ) in M(n). (4)

M(n) is the magnetic point group, and the matrices τR form the group K(n) that acts on the mesh. Conjugation leaves the real eigenvalues unchanged, which is why (4) holds for antiunitary elements too. Equations (1) and (2) were tested with explicit spinor matrices on the model Hamiltonian; the largest deviation was 9 × 10⁻¹⁶ eV.

The order of M(n) can be predicted. The nonmagnetic crystal has 2|G0| elements, each R with and without Θ, and they send n to τA_R n. Those that send n to one given image form a coset of M(n), hence |M(n)| elements for each image. Therefore

|M(n)| = 2|G0| / (number of distinct images of n). (5)

No element is lost in going from M to K. Products correspond, because Θ commutes with R and the signs multiply. Two elements could share an action on k only if some element other than the identity had τR = 1. That would be inversion combined with Θ. But inversion leaves n alone and Θ reverses it, so this product is not in M(n).

The same reasoning settles whether k and −k may be merged. The action −1 arises from R = −1 with τ = +1, which requires inversion in G0, or from Θ alone, which would require n = −n. In a magnet without inversion, k and −k are in general inequivalent.

**A crystal that exposes the errors**

The model has one s and three p orbitals per site of a tetragonal lattice with c/a = 1.25. Each atom has 26 neighbours. For the shortest bonds the two-centre parameters are ssσ = −0.4, spσ = 0.5, ppσ = 0.6 and ppπ = −0.15 eV, and they fall off with the inverse cube of the bond length. The on-site energies are 0 and 2 eV. An on-site mixing of 0.3 eV between s and p_z removes inversion and the horizontal mirror, leaving the polar group 4mm with |G0| = 8. To this are added λ L·S (L and S in units of ħ) with λ = 0.2 eV and −(Δ/2) n·σ with Δ = 1 eV. These are round model values, not those of a material.

Take n along x. The fourfold rotations send x to ±y and the diagonal mirrors do likewise, so these four operations drop out. The other four give:

- identity: A_R x = x, unitary, k → (kx, ky, kz);
- mirror x → −x: det R = −1 and Rx = −x, so A_R x = x, unitary, k → (−kx, ky, kz);
- twofold rotation about z: A_R x = −x, antiunitary, Rk = (−kx, −ky, kz), k → −Rk = (kx, ky, −kz);
- mirror y → −y: det R = −1 and Rx = x, so A_R x = −x, antiunitary, Rk = (kx, −ky, kz), k → −Rk = (−kx, ky, −kz).

The images of x are ±x and ±y, and (5) gives 16/4 = 4, as found. The signs of kx and kz may be changed independently. No element changes the sign of ky.

The physical origin is visible in the term linear in k that a polar axis z allows,

α z·(k × σ) = α(kx σy − ky σx).

When exchange dominates, a state has ⟨σ⟩ close to ±x. To first order in α its energy then shifts by ∓α ky, which is odd in ky and in nothing else. In the model this form with a single α describes the s-like pair of bands near Γ. The p-like bands also have terms linear in ky alone, but their size and sign change from band to band and are not fixed by the spin.

For n along z all eight operations survive: four unitary rotations about z, and four mirrors combined with Θ. The mirrors act on k as twofold rotations about in-plane axes, for example k → (kx, −ky, −kz). K is then the group 422, although the crystal is 4mm.

Equation (4) was tested at eight random k points for five directions. Every element of K(n) preserved the bands to within 10⁻¹¹ eV. Operations of the nonmagnetic zone symmetry outside K(n) were also applied. For [100], each of them changed some band energy at one of these points by at least 0.10 eV. For [001] the corresponding smallest change was 0.019 eV. Since k → −k is among the excluded operations, the bands are not even in k for magnetization along the polar axis either.

**Moving mesh points without rounding**

Let the columns of A be the lattice vectors. An operation that maps the lattice onto itself has R = A W A⁻¹ with an integer matrix W. Inserting this into RᵀR = 1 and multiplying by Aᵀ on the left and A on the right gives

Wᵀ G W = G, with G = AᵀA.

A finite search over integer matrices finds the lattice operations, and those that do not preserve the atoms are discarded. Here this means keeping the direction of the polar axis. The search range must be large enough for the chosen cell; for the two cells used here, entries −1, 0 and 1 give the expected orders.

Reciprocal vectors transform differently. Write k = 2πA⁻ᵀκ, where A⁻ᵀ is the inverse transpose. Since R is orthogonal, R = R⁻ᵀ = A⁻ᵀ W⁻ᵀ Aᵀ, and so

κ' = Aᵀ(τR)A⁻ᵀκ = τ W⁻ᵀ κ. (6)

Using W here is harmless for an orthogonal cell, where W is itself orthogonal, but not for a general one.

Now write the mesh as κ_i = q_i/(2N_i), where q_i = 2j_i + s_i, j_i runs from 0 to N_i − 1, and s_i = 1 for a half-step shift and 0 otherwise. With Q = τW⁻ᵀ, equation (6) gives

q'_i = 2N_i κ'_i = N_i Σ_j Q_ij q_j/N_j. (7)

The image lies on the mesh if each q'_i is an integer of the same parity as s_i. Its index is then (q'_i − s_i)/2 modulo N_i. Everything is done in integers, so a point on the zone boundary cannot be misplaced by rounding. An operation that fails for some point is removed from the reduction. The remaining ones still form a group, namely those elements of K(n) that map the mesh onto itself.

Points connected by the group form an orbit. One point of each orbit is kept, with weight w equal to the orbit size divided by the number of mesh points. By (4), any function of the band energies is constant on an orbit, so the weighted sum equals the full sum.

The number of kept points has a check of its own. Count the pairs of an operation and a point it leaves fixed. Point q contributes the order of its stabilizer, |K|/(size of its orbit). Summed over one orbit this is |K|, hence

N_irr = (1/|K|) Σ_P (number of points fixed by P). (8)

On the 12 × 12 × 8 mesh with n along x, the identity fixes 1152 points. Reversing kz fixes the two planes kz = 0 and the zone boundary, 2 × 144 = 288 points. Reversing kx fixes 2 × 12 × 8 = 192, and reversing both fixes 2 × 12 × 2 = 48. Thus

N_irr = (1152 + 288 + 192 + 48)/4 = 420.

For n along z the same count gives 170.

**What each shortcut costs**

The energies are compared at a fixed number N_e = 2 of electrons per cell, with kT = 0.05 eV. The chemical potential μ follows for each direction from Σ w f(ε) = N_e, where f is the Fermi function and the sum runs over kept points and bands. The free energy is then

F = μN_e − kT Σ w ln(1 + e^((μ−ε)/kT)).

For n along [100] on this mesh, the error of F relative to the full mesh is:

- correct K(n), 420 points: zero to within rounding;
- unitary elements alone, 672 points: also zero, at greater cost;
- antiunitary elements applied as +R, 392 points: 0.202 meV;
- n treated as a polar vector, with Rn = τn replacing A_R n = τn in (3) and the action τR kept, 420 points: 0.202 meV;
- nonmagnetic wedge, 140 points: −1.782 meV.

Leaving out antiunitary elements is safe, because a subgroup merges only equivalent points. Giving them the wrong sign is not safe: with the points kept here, the error exceeds the anisotropy of 0.175 meV. The polar rule even produces the correct number of points, so a plausible count proves nothing.

The two equal errors have a common cause. Applying +R allows independent sign changes of kx and ky; the polar rule allows those of ky and kz. Folding kx or kz is harmless, since the bands are even in both. What remains in each case is the same false folding of ky, with the half ky ≥ 0 kept. Had the other half been kept, the error of the grand potential at fixed μ would have had the opposite sign, because the two folded sums average to the full one. The free energy at fixed N_e does not simply change sign, since μ shifts as well: its error would be −0.061 meV, about a third of the anisotropy.

**One parent mesh for all directions**

A correct group for each direction is not yet enough. Suppose the mesh is shifted by half a step along the first reciprocal vector alone, s = (1, 0, 0). Sign changes preserve the parities in (7), so the groups for [100] and [010] both survive whole. Each reduced energy agrees with its own full-mesh energy, as tested. Yet F[100] − F[010] comes out as −0.078 meV, whereas the fourfold axis requires zero. This spurious in-plane anisotropy is 44% of the magnitude of F[100] − F[001] on the unshifted mesh.

The fault lies in the parent mesh. Exchanging kx and ky turns the parities (1, 0, 0) into (0, 1, 0), so the mesh lacks the fourfold axis. Equation (1) shows what is required. The spectrum of H_n' at Rk equals that of H_n at k; if R maps the mesh onto itself, summation gives

F(A_R n) = F(n) for every R in G0.

Likewise (2) gives F(−n) = F(n) if the mesh is invariant under k → −k. These equalities then hold on a finite mesh, before convergence. On the unshifted mesh, F[100] − F[010] vanishes to rounding.

The design that follows is this:

1. Find G0 and choose one mesh that is invariant under G0 and under k → −k.
2. For each n, form M(n) from (3) and the actions τR.
3. Permute the mesh points with (7), and form orbits and weights.
4. Determine μ and F for each direction, and subtract.

Different directions may use different kept points, since each set reproduces a sum over the same parent mesh. If identical points are wanted, the intersection of the groups serves. For [100] and [001] it contains the identity and k → (−kx, ky, −kz), which leaves (1152 + 48)/2 = 600 points. Both routes give −0.175 meV.

Correct symmetry does not replace convergence. With each direction reduced by its own group, F[100] − F[001] is

- 12 × 12 × 8: −0.175 meV;
- 24 × 24 × 16: −0.131 meV;
- 36 × 36 × 24: −0.123 meV;
- 48 × 48 × 32: −0.122 meV.

The coarsest mesh overestimates the magnitude by 44% relative to the finest. The last refinement changes it by about 1%, so −0.12 meV per cell is a fair statement for this model at this temperature. The negative sign means that [100] is lower in free energy than [001].

**When inversion is present**

In a centrosymmetric crystal, R and −R both belong to G0 and have the same A_R. If R reverses n, so does −R. The set of actions −R is then the same as the set +R, and the sign error does no harm to energies. Under the polar rule Rn = τn, every action P = τR satisfies Pn = n. These actions form a subgroup of the correct K(n), which here consists of all P in G0 with Pn = ±n; the rule wastes points but gives correct sums. A code tested on centrosymmetric crystals alone can therefore hide both faults. The nonmagnetic wedge remains wrong in general, since it merges points related by operations that turn n into another axis.

An fcc version of the model, without the s–p_z mixing, has |G0| = 48. Equation (5) gives |M| = 96/6 = 16 for [001], 96/12 = 8 for [110], 96/8 = 12 for [111] and 96/48 = 2 for the general direction [124]. On an 8 × 8 × 8 mesh these leave 59, 95, 65 and 260 points, against 29 for the nonmagnetic wedge. In the last case inversion alone remains, and (512 + 8)/2 = 260. The reduced and full free energies agreed for all four directions. Since the primitive fcc vectors are not orthogonal, the directions [001] and [110] also test (6); for [111] and [124], W and W⁻ᵀ give the same reduction.

**Where the scheme needs more**

The condition A_R n = ±n assumes one global direction and a scalar b(r) with the crystal symmetry. A ferrimagnet qualifies if no operation of the nonmagnetic crystal, pure translations included, exchanges sites that carry different moments, whether opposite or merely unequal. In an antiferromagnet an operation may exchange sublattices of opposite moment, and in a noncollinear magnet each site has its own direction. One must then compare the whole set of moments after the atoms have been permuted. Inversion combined with Θ can become a symmetry, and the argument that M and K have equal order no longer applies.

If the density is iterated to self-consistency with spin–orbit coupling, the spin density may tilt locally away from n. A start with symmetry M(n) produces a density with that symmetry, provided the occupations respect it, and hence a new Hamiltonian with it. The reduction then remains valid, provided the charge and spin densities summed over the kept points are symmetrized over M(n), with the spin density turned by τA_R. Orbit weights alone suffice only for functions of the band energies. A solution that breaks M(n) spontaneously has to be sought with a smaller group.

The tolerance in A_R n = ±n also matters. A direction tilted slightly from [001], as in a finite-difference torque, has a smaller group than [001] itself. A tolerance wider than twice the tilt would restore the whole larger group, and a somewhat smaller one can already restore part of it, merging points that are no longer equivalent. It must therefore lie well below the smallest angle, in radians, that the calculation is meant to resolve.

The group orders, the element lists and the energies in the lists above can be checked in the numerical output.

Computed results

```
model, eV: E_s=0.0 E_p=2.0 ss=-0.4 sp=0.5 pp_sigma=0.6 pp_pi=-0.15
spin-orbit=0.2 eV, exchange splitting=1.0 eV, s-pz mixing=0.3 eV
kT=0.05 eV, electrons per cell=2.0, c/a=1.25
bonds per atom: tetragonal 26, fcc 18
largest covariance error of H: 9.2e-16 eV
tetragonal 4mm: |G0|=8, mesh (12, 12, 8), 1152 points, nonmagnetic wedge 140
  n (Cartesian): unitary+antiunitary, k points, min violation by excluded
  (0, 0, 1): 4+4, 170, 1.87e-02 eV
  (1, 0, 0): 2+2, 420, 1.02e-01 eV
  (1, 1, 0): 2+2, 390, 7.32e-02 eV
  (1, 0, 1): 1+1, 600, 1.79e-02 eV
  (1, 2, 3): 1+0, 1152, 2.42e-02 eV
fcc m-3m: |G0|=48, mesh (8, 8, 8), 512 points, nonmagnetic wedge 29
  n (Cartesian): unitary+antiunitary, k points, min violation by excluded
  (0, 0, 1): 8+8, 59, 1.75e-02 eV
  (1, 1, 0): 4+4, 95, 5.30e-02 eV
  (1, 1, 1): 6+6, 65, 4.78e-02 eV
  (1, 2, 4): 2+0, 260, 1.52e-02 eV
tetragonal, n along [100]: r -> image; type; k -> image
  (-x,-y,z); antiunitary; (kx,ky,-kz)
  (-x,y,z); unitary; (-kx,ky,kz)
  (x,-y,z); antiunitary; (-kx,ky,-kz)
  (x,y,z); unitary; (kx,ky,kz)
tetragonal, n along [001]: r -> image; type; k -> image
  (-x,-y,z); unitary; (-kx,-ky,kz)
  (-x,y,z); antiunitary; (kx,-ky,-kz)
  (-y,-x,z); antiunitary; (ky,kx,-kz)
  (-y,x,z); unitary; (-ky,kx,kz)
  (y,-x,z); unitary; (ky,-kx,kz)
  (y,x,z); antiunitary; (-ky,-kx,-kz)
  (x,-y,z); antiunitary; (-kx,ky,-kz)
  (x,y,z); unitary; (kx,ky,kz)
n along [100], reduction: k points, error of F in meV
  correct: 420, -0.000000
  unitary part only: 672, -0.000000
  antiunitary with +R: 392, 0.201843
  n taken as polar: 420, 0.201843
  nonmagnetic wedge: 140, -1.781995
common group order 2, k points 600
F[100]-F[001], full mesh (12, 12, 8): -0.175390 meV
same from common set: -0.175390 meV
same from nonmagnetic wedge (faulty): -1.910328 meV
F[100]-F[010], symmetric mesh: -4.4e-13 meV
F[100]-F[010], half-step shift along b1 only: -0.077705 meV
mesh: F[100]-F[001] in meV, each direction with its own group
  (12, 12, 8): -0.175390
  (24, 24, 16): -0.131294
  (36, 36, 24): -0.123078
  (48, 48, 32): -0.121509
```
